# Relativity and the Mean Radius of Hafnium's 1s Orbital: a numerical check

```python
"""Dirac and Schrodinger 1s mean radii for a point nucleus of charge Z.

Result under test: <r>_Dirac / <r>_Schrodinger = (1 + 2*gamma)/3,
with gamma = sqrt(1 - (Z*alpha)^2) and alpha the fine-structure constant.
Atomic units inside the solver: lengths in bohr, energies in hartree,
speed of light c = 1/alpha. P and Q are the large and small radial
functions; the radial density is P^2 + Q^2. Energies exclude rest energy.
The solver integrates the radial Dirac equations by shooting and uses
neither gamma nor the closed form of the orbital.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import gammainc, gammaincc, factorial

alpha = const.fine_structure
c_light = 1.0 / alpha
bohr_m = const.physical_constants["Bohr radius"][0]
bohr_pm = bohr_m * 1e12
hartree_kev = const.physical_constants["Hartree energy in eV"][0] / 1e3


def ground_state(potential, Z, c):
    """Lowest kappa = -1 state: energy, log-radius grid, P and Q."""
    x_in, x_match, x_out = np.log(1e-9), np.log(1.0 / Z), np.log(25.0 / Z)

    def slope(x, y, energy):
        r = np.exp(x)
        k = (energy - potential(r)) / c
        return [y[0] + r * (2 * c + k) * y[1], -y[1] - r * k * y[0]]

    def integrate(x_start, energy, grid=None):
        # The wanted solution grows along each direction of integration,
        # so the start ratio Q/P only needs to be roughly right.
        sol = solve_ivp(slope, (x_start, x_match), [1.0, -Z / (2 * c)],
                        method="DOP853", args=(energy,), rtol=1e-11,
                        atol=1e-30, max_step=0.1, t_eval=grid)
        assert sol.success
        return sol.y

    def mismatch(energy):
        inner = integrate(x_in, energy)[:, -1]
        outer = integrate(x_out, energy)[:, -1]
        return (inner[1] / inner[0] - outer[1] / outer[0]) * c

    energy = brentq(mismatch, -0.65 * Z**2, -0.40 * Z**2,
                    xtol=1e-8, rtol=1e-12)
    grid_a = np.linspace(x_in, x_match, 1601)
    grid_b = np.linspace(x_out, x_match, 801)
    inner = integrate(x_in, energy, grid_a)
    outer = integrate(x_out, energy, grid_b)
    inner = inner / inner[0, -1]
    outer = outer / outer[0, -1]
    x = np.concatenate([grid_a, grid_b[::-1][1:]])
    P = np.concatenate([inner[0], outer[0, ::-1][1:]])
    Q = np.concatenate([inner[1], outer[1, ::-1][1:]])
    return energy, x, P, Q


def mean_radius(state):
    _, x, P, Q = state
    r = np.exp(x)
    density = P**2 + Q**2
    return simpson(density * r**2, x=x) / simpson(density * r, x=x)


def small_weight(state):
    _, x, P, Q = state
    r = np.exp(x)
    return simpson(Q**2 * r, x=x) / simpson((P**2 + Q**2) * r, x=x)


def peak_radius(state, Z):
    _, x, P, Q = state
    log_slope = CubicSpline(x, np.log(P**2 + Q**2)).derivative()
    return np.exp(brentq(log_slope, np.log(0.3 / Z), np.log(3.0 / Z)))


def close(value, target, tolerance):
    return abs(value / target - 1) < tolerance


# Point nucleus: numerical solutions against the closed formulas
c_large = 1000 * c_light  # leaves relativistic corrections below 1e-6
numeric = {}
for Z in (40, 72):
    point = lambda r, Z=Z: -Z / r
    dirac = ground_state(point, Z, c_light)
    schro = ground_state(point, Z, c_large)
    gamma = np.sqrt(1 - (Z * alpha)**2)
    assert close(dirac[0], c_light**2 * (gamma - 1), 1e-6)
    assert close(schro[0], -Z**2 / 2, 1e-6)
    assert close(mean_radius(dirac), (1 + 2 * gamma) / (2 * Z), 1e-6)
    assert close(mean_radius(schro), 1.5 / Z, 1e-6)
    assert close(peak_radius(dirac, Z), gamma / Z, 1e-5)
    assert close(peak_radius(schro, Z), 1 / Z, 1e-5)
    assert close(small_weight(dirac), (1 - gamma) / 2, 1e-5)
    # In the slow limit Q = (dP/dr - P/r)/(2c), so its weight gives <p^2>
    rms_speed = 2 * c_large * np.sqrt(small_weight(schro))
    assert close(rms_speed, Z, 1e-5)
    # Shape: the power of r changes, the exponential decay rate does not
    x, P = dirac[1], dirac[2]
    r = np.exp(x)
    region = (r > 1e-5) & (r < 10 / Z)
    offset = np.log(P[region]) - gamma * x[region] + Z * r[region]
    assert np.ptp(offset) < 1e-5
    numeric[Z] = (dirac, schro, rms_speed)

Z = 72
dirac, schro, rms_speed = numeric[Z]
gamma = np.sqrt(1 - (Z * alpha)**2)
r_dirac = (1 + 2 * gamma) / (2 * Z)
r_schro = 1.5 / Z
contraction = 1 - r_dirac / r_schro
numeric_contraction = 1 - mean_radius(dirac) / mean_radius(schro)
assert 0.09 < numeric_contraction < 0.11
contraction_40 = 1 - mean_radius(numeric[40][0]) / mean_radius(numeric[40][1])

# Finite nucleus: uniformly charged sphere with a rough radius
mass_number = 180
nuclear_fm = 1.2 * mass_number**(1 / 3)
R = nuclear_fm * 1e-15 / bohr_m


def sphere(r):
    return -Z / r if r > R else -Z * (3 - (r / R)**2) / (2 * R)


finite = ground_state(sphere, Z, c_light)
size_change = mean_radius(finite) / mean_radius(dirac) - 1
assert 0 < size_change < 0.005
assert finite[0] > dirac[0]

# Rough screening by the other electrons with n <= 3: fixed Slater-type shells
# (count, n, exponent), without exchange or self-consistency. The small shift
# of the contraction that results, and its sign, carry no meaning.
shells = [(1, 1, Z - 0.30), (8, 2, (Z - 4.15) / 2),
          (8, 3, (Z - 11.25) / 3), (10, 3, (Z - 21.15) / 3)]
count, n_shell, zeta = (np.array(col, float) for col in zip(*shells))


def repulsion(r):
    t = 2 * zeta * r
    return np.sum(count * (gammainc(2 * n_shell + 1, t) / r
                           + zeta / n_shell * gammaincc(2 * n_shell, t)))


def repulsion_by_quadrature(r):
    total = 0.0
    for number, n, z in shells:
        norm = (2 * z)**(2 * n + 1) / factorial(2 * n)
        rho = lambda s: norm * s**(2 * n) * np.exp(-2 * z * s)
        total += number * (quad(rho, 0, r)[0] / r
                           + quad(lambda s: rho(s) / s, r, r + 40 / z)[0])
    return total


for r_test in (0.01, 0.05):
    assert close(repulsion(r_test), repulsion_by_quadrature(r_test), 1e-7)


def screened(r):
    return -Z / r + repulsion(r)


r_dirac_scr = mean_radius(ground_state(screened, Z, c_light))
r_schro_scr = mean_radius(ground_state(screened, Z, c_large))
contraction_scr = 1 - r_dirac_scr / r_schro_scr
assert r_dirac_scr > r_dirac and r_schro_scr > r_schro
assert abs(contraction_scr - contraction) < 0.01

# Orders of magnitude of the remaining effects
recoil = const.m_e / (mass_number * const.atomic_mass)
device_field = 1.0  # MV/cm, rough switching field of a hafnia film
nuclear_field = (Z * const.e / (4 * np.pi * const.epsilon_0
                 * (r_dirac * bohr_m)**2)) / 1e8
binding_dirac = -dirac[0] * hartree_kev
thermal_kev = const.k * 300 / const.e / 1e3

print(f"Nuclear charge Z: {Z}")
print(f"Fine-structure constant alpha: {alpha:.8f}")
print(f"Bohr radius: {bohr_pm:.4f} pm")
print(f"Z*alpha: {Z * alpha:.5f}")
print(f"(Z*alpha)^2: {(Z * alpha)**2:.5f}")
print(f"gamma: {gamma:.5f}")
print(f"Schrodinger rms speed / c, numerical: {rms_speed * alpha:.5f}")
print(f"Schrodinger mean radius, formula: {r_schro * bohr_pm:.5f} pm")
print(f"Schrodinger mean radius, numerical: "
      f"{mean_radius(schro) * bohr_pm:.5f} pm")
print(f"Dirac mean radius, formula: {r_dirac * bohr_pm:.5f} pm")
print(f"Dirac mean radius, numerical: {mean_radius(dirac) * bohr_pm:.5f} pm")
print(f"Ratio of mean radii, formula: {r_dirac / r_schro:.5f}")
print(f"Contraction of mean radius, formula: {100 * contraction:.3f} %")
print(f"Contraction of mean radius, numerical: "
      f"{100 * numeric_contraction:.3f} %")
print(f"Leading-order contraction (Z*alpha)^2/3: "
      f"{100 * (Z * alpha)**2 / 3:.3f} %")
print(f"Schrodinger peak radius, numerical: "
      f"{peak_radius(schro, Z) * bohr_pm:.5f} pm")
print(f"Dirac peak radius, numerical: "
      f"{peak_radius(dirac, Z) * bohr_pm:.5f} pm")
print(f"Contraction of peak radius, numerical: "
      f"{100 * (1 - peak_radius(dirac, Z) / peak_radius(schro, Z)):.3f} %")
print(f"Small-component weight, numerical: {100 * small_weight(dirac):.3f} %")
print(f"Schrodinger binding energy: {-schro[0] * hartree_kev:.3f} keV")
print(f"Dirac binding energy: {binding_dirac:.3f} keV")
print(f"Contraction of mean radius for Z = 40: {100 * contraction_40:.3f} %")
print(f"Nuclear mass number used: {mass_number}")
print(f"Rough nuclear sphere radius: {nuclear_fm:.2f} fm")
print(f"Finite nucleus, change of Dirac mean radius: "
      f"{100 * size_change:+.4f} %")
print(f"Roughly screened Schrodinger mean radius: {r_schro_scr * bohr_pm:.4f} pm")
print(f"Roughly screened Dirac mean radius: {r_dirac_scr * bohr_pm:.4f} pm")
print(f"Rough screening, change of Dirac mean radius: "
      f"{100 * (r_dirac_scr / r_dirac - 1):+.2f} %")
print(f"Contraction with rough screening: {100 * contraction_scr:.2f} %")
print(f"Radiative order alpha*(Z*alpha)^2: "
      f"{100 * alpha * (Z * alpha)**2:.2f} %")
print(f"Magnetic electron-electron order (Z*alpha)^2/Z: "
      f"{100 * (Z * alpha)**2 / Z:.2f} %")
print(f"Recoil order m/M: {recoil:.1e}")
print(f"Rough device field: {device_field:.1f} MV/cm")
print(f"Nuclear field at Dirac mean radius: {nuclear_field:.2e} MV/cm")
print(f"Device field / nuclear field: {device_field / nuclear_field:.1e}")
print(f"kT at 300 K / Dirac binding energy: "
      f"{thermal_kev / binding_dirac:.1e}")
print("all good")
```

Printed output:

```
Nuclear charge Z: 72
Fine-structure constant alpha: 0.00729735
Bohr radius: 52.9177 pm
Z*alpha: 0.52541
(Z*alpha)^2: 0.27606
gamma: 0.85085
Schrodinger rms speed / c, numerical: 0.52541
Schrodinger mean radius, formula: 1.10245 pm
Schrodinger mean radius, numerical: 1.10245 pm
Dirac mean radius, formula: 0.99283 pm
Dirac mean radius, numerical: 0.99283 pm
Ratio of mean radii, formula: 0.90057
Contraction of mean radius, formula: 9.943 %
Contraction of mean radius, numerical: 9.943 %
Leading-order contraction (Z*alpha)^2/3: 9.202 %
Schrodinger peak radius, numerical: 0.73497 pm
Dirac peak radius, numerical: 0.62535 pm
Contraction of peak radius, numerical: 14.915 %
Small-component weight, numerical: 7.458 %
Schrodinger binding energy: 70.532 keV
Dirac binding energy: 76.216 keV
Contraction of mean radius for Z = 40: 2.903 %
Nuclear mass number used: 180
Rough nuclear sphere radius: 6.78 fm
Finite nucleus, change of Dirac mean radius: +0.0352 %
Roughly screened Schrodinger mean radius: 1.1112 pm
Roughly screened Dirac mean radius: 1.0003 pm
Rough screening, change of Dirac mean radius: +0.75 %
Contraction with rough screening: 9.98 %
Radiative order alpha*(Z*alpha)^2: 0.20 %
Magnetic electron-electron order (Z*alpha)^2/Z: 0.38 %
Recoil order m/M: 3.0e-06
Rough device field: 1.0 MV/cm
Nuclear field at Dirac mean radius: 1.05e+09 MV/cm
Device field / nuclear field: 9.5e-10
kT at 300 K / Dirac binding energy: 3.4e-07
all good
```
